# Pseudospin Overlap and Backscattering in Semiconducting and Metallic Carbon Nanotubes: a program that tests the result

```python
"""
Result under test: in one nanotube valley, H = hv*(kappa*sx + k*sy) + V.
For a lattice-smooth V the k -> -k spinor overlap obeys
    F^2 = kappa^2/(kappa^2 + k^2),
so it vanishes for an ideal metallic tube (kappa = 0) but not for a
semiconducting one (kappa = 2/(3 d)). To lowest order in V,
the reflection is
    R = |V(2k)|^2 F^2/(hv_g)^2.
hv: hbar times Dirac velocity (eV nm); k, kappa: axial and transverse
wavevectors (1/nm); d: diameter (nm); hv_g: hbar times group velocity;
V(q): Fourier integral of the circumferential mean potential.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0e

rng = np.random.default_rng(7)
hopping, bond = 2.7, 0.142
hv = 1.5 * hopping * bond
n_semi, n_metal = 17, 18
temperature = 300.0
kT = const.k * temperature / const.e


def diameter(n):
    return n * np.sqrt(3) * bond / np.pi


d_semi, d_metal = diameter(n_semi), diameter(n_metal)
kappa = 2 / (3 * d_semi)
edge = hv * kappa
energy = edge + kT
k = np.sqrt((energy / hv)**2 - kappa**2)
F2 = kappa**2 / (kappa**2 + k**2)
hvg = hv * k / np.hypot(k, kappa)

# General overlap against numerically diagonalized Hamiltonians.
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
for _ in range(100):
    q1, k1, q2, k2 = rng.normal(size=4)
    u1 = np.linalg.eigh(q1 * sx + k1 * sy)[1]
    u2 = np.linalg.eigh(q2 * sx + k2 * sy)[1]
    cosine = (q1*q2 + k1*k2) / (np.hypot(q1, k1) * np.hypot(q2, k2))
    for b1 in (0, 1):
        for b2 in (0, 1):
            sign = 1 if b1 == b2 else -1
            direct = abs(np.vdot(u2[:, b2], u1[:, b1]))**2
            assert abs(direct - (1 + sign*cosine)/2) < 1e-12
up = np.linalg.eigh(kappa * sx + k * sy)[1][:, 1]
um = np.linalg.eigh(kappa * sx - k * sy)[1][:, 1]
assert abs(abs(np.vdot(um, up))**2 - F2) < 1e-12


def dirac_scatter(kap, en, potential, dx):
    """Return R and -ln(T); potential has shape (steps, samples)."""
    e0 = en / hv
    kk = np.sqrt(e0**2 - kap**2)
    a = np.full(potential.shape[1], e0, complex)
    b = np.full(potential.shape[1], kap + 1j*kk, complex)
    for row in potential[::-1]:
        e = (en - row) / hv
        mu = np.sqrt(kap**2 - e**2 + 0j)
        c = np.cosh(mu * dx).real
        s = (np.sinh(mu * dx) / mu).real
        a, b = c*a - s*(-kap*a + e*b), c*b - s*(-e*a + kap*b)
    total = a / e0
    difference = (b - kap*total) / (1j*kk)
    right, left = (total + difference)/2, (total - difference)/2
    return abs(left/right)**2, 2*np.log(abs(right))


# Weak Gaussian hills: integrated Dirac equation against the Born law.
born_error = 0.0
for width in (1.0, 3.0, 6.0):
    dx = 0.05
    x = np.arange(-8*width, 8*width, dx) + dx/2
    hill = 1e-5 * np.exp(-x**2/(2*width**2))
    numerical = dirac_scatter(kappa, energy,
                              np.column_stack((hill, -hill)), dx)[0].mean()
    fourier = 1e-5*np.sqrt(2*np.pi)*width*np.exp(-2*k**2*width**2)
    born = fourier**2 * F2 / hvg**2
    born_error = max(born_error, abs(numerical/born - 1))
assert born_error < 5e-3

V_rms, xi = 0.008, 3.0


def spectrum(q, rms, length):
    return rms**2*np.sqrt(2*np.pi)*length*np.exp(-(q*length)**2/2)


def free_path(kap, kk, rms, length):
    overlap2 = kap**2/(kap**2 + kk**2)
    velocity = hv*kk/np.hypot(kap, kk)
    return velocity**2/(spectrum(2*kk, rms, length)*overlap2)


def random_potential(rms, length, window, samples=4000, dx=0.25):
    sources = np.arange(0, window, dx) + dx/2
    x = np.arange(-4*length, window + 4*length, dx) + dx/2
    amplitude = rms/np.sqrt(length*np.sqrt(np.pi/2))
    kernel = amplitude*np.exp(-(x[:, None]-sources)**2/length**2)
    return kernel @ rng.normal(size=(len(sources), samples))*np.sqrt(dx), dx


weak, dx = random_potential(0.002, xi, 100.0)
weak_log = dirac_scatter(kappa, energy, weak, dx)[1].mean()
weak_ratio = weak_log*free_path(kappa, k, 0.002, xi)/100.0
# Four thousand samples give about 1.6 percent standard error.
assert abs(weak_ratio - 1) < 0.08
full, dx = random_potential(V_rms, xi, 30.0)
full_log = dirac_scatter(kappa, energy, full, dx)[1].mean()
full_ratio = full_log*free_path(kappa, k, V_rms, xi)/30.0
strong, dx = random_potential(0.5, xi, 30.0, samples=200)
metal_1d = dirac_scatter(0.0, hv*k, strong, dx)[0].max()
assert metal_1d < 1e-20


def multisubband(kappas, en, strength, stagger=0.0):
    """R and T with a potential varying along and around the tube."""
    count, length, steps = len(kappas), 2.0, 160
    dx = length/steps
    transfer = np.eye(2*count, dtype=complex)
    for x in (np.arange(steps) + 0.5)*dx:
        p = np.sin(np.pi*x/length)**2
        q = np.sin(2*np.pi*x/length)
        W = strength*p*np.eye(count, dtype=complex)
        lower = strength*(p - 1j*q)/2
        W += np.diag([lower]*(count-1), -1)
        W += np.diag([np.conj(lower)]*(count-1), 1)
        A = np.kron((en*np.eye(count)-W)/hv, 1j*sy)
        A -= np.kron(np.diag(kappas), sz)
        A += np.kron(stagger*p/hv*np.eye(count), sx)
        transfer = expm(A*dx) @ transfer
    e = en/hv
    left = np.zeros((2*count, count), complex)
    right = left.copy()
    for j, q in enumerate(kappas):
        root = np.sqrt(q*q - e*e + 0j)
        outgoing = root if abs(q) < e else -root
        right[2*j:2*j+2, j] = [e, q + outgoing]
        left[2*j:2*j+2, j] = [e, q - outgoing]
    open_modes = np.flatnonzero(abs(kappas) < e)
    assert len(open_modes) == 1
    j = open_modes[0]
    answer = np.linalg.solve(np.hstack((transfer @ left, -right)),
                             -transfer @ right[:, j])
    return abs(answer[j])**2, abs(answer[count+j])**2


m = np.arange(-2, 3)
metal_angle = multisubband(2*m/d_metal, hv*k, 0.5)
semi_angle = multisubband(2*(m+1/3)/d_semi, energy, 0.5)
metal_stagger = multisubband(2*m/d_metal, hv*k, 0.0, 0.3)
for result in (metal_angle, semi_angle, metal_stagger):
    assert abs(sum(result)-1) < 1e-8
assert metal_angle[0] < 1e-12
assert semi_angle[0] > 0.01 and metal_stagger[0] > 0.01


# Atomistic zigzag bands, with phases taken at true atomic positions.
def lattice_f(kk, n, mode):
    return hopping*(2*np.cos(np.pi*mode/n)*np.exp(0.5j*kk*bond)
                    + np.exp(-1j*kk*bond))


def lattice_overlap2(kk, n, mode):
    states = []
    for value in (kk, -kk):
        f = lattice_f(value, n, mode)
        states.append(np.linalg.eigh([[0, f], [np.conj(f), 0]])[1][:, 1])
    return abs(np.vdot(*states))**2


lattice_edge = abs(lattice_f(0, n_semi, 11))
assert abs(lattice_edge/edge - 1) < 0.05
warping_F2 = lattice_overlap2(k, n_metal, 12)
assert abs(warping_F2/(k*bond/4)**2 - 1) < 0.02


def tube_reflection(n, en, strength, width, pairs=60):
    """Mean reflection per open channel of a whole atomistic tube."""
    eye = np.eye(n)
    slant = -hopping*(eye + np.roll(eye, -1, axis=1))
    modes = np.arange(n)
    s2 = hopping**2*abs(1+np.exp(2j*np.pi*modes/n))**2
    z = en + 1e-10j
    aa, bb = z*hopping**2, -(z*z-s2+hopping**2)
    disc = np.sqrt(bb*bb-4*aa*z)
    r1, r2 = (-bb+disc)/(2*aa), (-bb-disc)/(2*aa)
    surface = np.where(r1.imag < r2.imag, r1, r2)
    wave = np.exp(2j*np.pi*np.outer(modes, modes)/n)/np.sqrt(n)
    sigma = hopping**2*(wave*surface) @ wave.conj().T
    gamma = 1j*(sigma-sigma.conj().T)
    radius, center = diameter(n)/2, 1.5*bond*(pairs//2)
    G = through = None
    for ring in range(2*pairs):
        pair, is_b = divmod(ring, 2)
        x = 1.5*bond*pair + 0.5*bond*is_b - center
        angle = 2*np.pi*modes/n + np.pi*(pair+is_b)/n
        distance2 = x*x + 2*radius**2*(1-np.cos(angle))
        V = strength*np.exp(-distance2/(2*width**2))
        inverse = np.diag(en-V).astype(complex)
        if ring == 0:
            inverse -= sigma
        else:
            link = slant.T if is_b else -hopping*eye
            inverse -= link @ G @ link.T
        if ring == 2*pairs-1:
            inverse -= sigma
        G = np.linalg.inv(inverse)
        through = G if ring == 0 else G @ link @ through
    T = np.trace(gamma @ through @ gamma @ through.conj().T).real
    return (2-T)/2


lattice_energy = lattice_edge + kT
k_lat = brentq(lambda q: abs(lattice_f(q, n_semi, 11))-lattice_energy, 0, 1)
step = 1e-4
vg_lat = (abs(lattice_f(k_lat+step, n_semi, 11))
          - abs(lattice_f(k_lat-step, n_semi, 11)))/(2*step)
mean_factor = i0e((d_semi/2)**2)
weak_V = 0.002
lat_fourier = weak_V*mean_factor*np.sqrt(2*np.pi)*np.exp(-2*k_lat**2)
lat_born = lat_fourier**2*lattice_overlap2(k_lat, n_semi, 11)/vg_lat**2
lat_R = np.mean([tube_reflection(n_semi, lattice_energy, s*weak_V, 1.0)
                 for s in (-1, 1)])
assert abs(lat_R/lat_born-1) < 0.05
atom_semi = tube_reflection(n_semi, lattice_energy, 0.2, 1.0)
atom_metal = tube_reflection(n_metal, hv*k, 0.2, 1.0)
atom_defect = tube_reflection(n_metal, hv*k, 5.0, 0.02)
assert atom_semi > 0.05 and atom_metal < 1e-3
assert atom_defect > 1e-3 and atom_defect > 10*atom_metal

# Sizes of omitted effects; these material inputs are rough values.
curvature_gap, deformation, sound_speed = 0.02, 5.0, 2.0e4
kappa_curv = curvature_gap/(2*hv)
F2_curv = kappa_curv**2/(kappa_curv**2+k**2)
F2_curv_thermal = (curvature_gap/2/kT)**2
thermal_F2 = quad(lambda u: np.exp(-u)*(edge/(edge+u*kT))**2, 0, np.inf)[0]
area = 1.5*np.sqrt(3)*(bond*1e-9)**2
line_mass = 2*12*const.atomic_mass/area*np.pi*d_semi*1e-9
stiffness = line_mass*sound_speed**2/const.e*1e-9
phonon_path = hvg**2*stiffness/(deformation**2*kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hopping", hopping, "eV")
show("Bond length", bond, "nm")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("hbar times Dirac velocity", hv, "eV nm")
show("(17,0) diameter", d_semi, "nm")
show("(18,0) diameter", d_metal, "nm")
show("Semiconducting transverse wavevector", kappa, "1/nm")
show("Dirac band gap", 2*edge, "eV")
show("Atomistic band gap", 2*lattice_edge, "eV")
show("Carrier energy from midgap", energy, "eV")
show("Axial wavevector", k, "1/nm")
show("Backscattering wavevector 2k", 2*k, "1/nm")
show("Semiconducting squared overlap", F2)
show("Group velocity / Dirac velocity", hvg/hv)
show("hbar times group velocity", hvg, "eV nm")
show("Disorder rms", V_rms, "eV")
show("Disorder correlation length", xi, "nm")
show("Disorder spectrum at 2k", spectrum(2*k, V_rms, xi), "eV^2 nm")
# The Born law fails for this 8 meV disorder at 6 nm correlation: direct
# integration through long samples gives about 750 nm there.
for width in (1.0, 3.0, 6.0):
    show(f"Weak-disorder Born mean free path, correlation {width:g} nm",
         free_path(kappa, k, V_rms, width), "nm")
show("Weak-hill Born test, largest error (mainly step error)", born_error, digits=2)
show("Weak ensemble: numerical / Born scattering", weak_ratio, digits=3)
show("Example disorder, short segments: numerical / Born scattering", full_ratio, digits=3)
show("Metal, 0.5 eV rms axial disorder: largest R", metal_1d, digits=2)
show("Metal, angular potential, 0.5 eV peak ring average: R", metal_angle[0], digits=2)
show("Semiconductor, angular potential, 0.5 eV peak ring average: R", semi_angle[0])
show("Metal, 0.3 eV sublattice-odd potential: R", metal_stagger[0])
show("Atomistic weak hill, sign-averaged: numerical / Born R", lat_R/lat_born)
show("Atomistic semiconductor, 0.2 eV, 1 nm hill: R", atom_semi)
show("Atomistic metal, 0.2 eV, 1 nm hill: R", atom_metal, digits=2)
show("Atomistic metal, 5 eV single-atom defect: R", atom_defect, digits=3)
show("Metal energy at same k", hv*k, "eV")
show("Metal squared overlap from trigonal warping", warping_F2, digits=3)
show("Rough curvature gap, input", curvature_gap, "eV", 2)
show("Curved metal squared overlap at same k", F2_curv, digits=2)
show("Curved metal squared overlap at E = kT", F2_curv_thermal, digits=2)
show("Curved metal Born mean free path at same k",
     free_path(kappa_curv, k, V_rms, xi), "nm", 2)
show("Thermal flux average of semiconducting F^2", thermal_F2)
show("Semiconducting F^2 at 0.1 eV above edge", (edge/(edge+0.1))**2)
show("Second subband above first, Dirac model", edge, "eV")
show("Second subband spacing / kT, Dirac model", edge/kT)
show("Rough deformation energy, input", deformation, "eV", 2)
show("Rough sound speed, input", sound_speed, "m/s", 2)
show("Rough acoustic-phonon mean free path", phonon_path, "nm", 2)
print("ALL CHECKS PASSED")
```

Output:

```
Hopping: 2.7 eV
Bond length: 0.142 nm
Temperature: 300 K
Thermal energy kT: 0.02585 eV
hbar times Dirac velocity: 0.5751 eV nm
(17,0) diameter: 1.331 nm
(18,0) diameter: 1.409 nm
Semiconducting transverse wavevector: 0.5009 1/nm
Dirac band gap: 0.5761 eV
Atomistic band gap: 0.586 eV
Carrier energy from midgap: 0.3139 eV
Axial wavevector: 0.2169 1/nm
Backscattering wavevector 2k: 0.4338 1/nm
Semiconducting squared overlap: 0.8421
Group velocity / Dirac velocity: 0.3974
hbar times group velocity: 0.2285 eV nm
Disorder rms: 0.008 eV
Disorder correlation length: 3 nm
Disorder spectrum at 2k: 0.0002063 eV^2 nm
Weak-disorder Born mean free path, correlation 1 nm: 424.8 nm
Weak-disorder Born mean free path, correlation 3 nm: 300.6 nm
Weak-disorder Born mean free path, correlation 6 nm: 1908 nm
Weak-hill Born test, largest error (mainly step error): 3.9e-05
Weak ensemble: numerical / Born scattering: 0.993
Example disorder, short segments: numerical / Born scattering: 1.1
Metal, 0.5 eV rms axial disorder: largest R: 0
Metal, angular potential, 0.5 eV peak ring average: R: 1.9e-30
Semiconductor, angular potential, 0.5 eV peak ring average: R: 0.8209
Metal, 0.3 eV sublattice-odd potential: R: 0.2251
Atomistic weak hill, sign-averaged: numerical / Born R: 0.9998
Atomistic semiconductor, 0.2 eV, 1 nm hill: R: 0.7705
Atomistic metal, 0.2 eV, 1 nm hill: R: 1.1e-06
Atomistic metal, 5 eV single-atom defect: R: 0.00459
Metal energy at same k: 0.1248 eV
Metal squared overlap from trigonal warping: 5.93e-05
Rough curvature gap, input: 0.02 eV
Curved metal squared overlap at same k: 0.0064
Curved metal squared overlap at E = kT: 0.15
Curved metal Born mean free path at same k: 2.5e+05 nm
Thermal flux average of semiconducting F^2: 0.8567
Semiconducting F^2 at 0.1 eV above edge: 0.551
Second subband above first, Dirac model: 0.2881 eV
Second subband spacing / kT, Dirac model: 11.14
Rough deformation energy, input: 5 eV
Rough sound speed, input: 2e+04 m/s
Rough acoustic-phonon mean free path: 6.4e+02 nm
ALL CHECKS PASSED
```
